# Geometric precession angle of a macrospin in a slowly turned field: a program that tests the result

```python
"""Geometric precession angle of an isotropic, undamped macrospin.

Result under test: a field of constant magnitude B, carried slowly once around
a cone of half-angle theta, gives the co-moving precession angle
    gamma*B*T - 2*pi*cos(theta),
whose geometric part equals the solid angle 2*pi*(1-cos(theta)) modulo 2*pi.
For theta = 60 degrees its magnitude is pi.
Symbols: m = unit moment, n = field direction, gamma = gyromagnetic ratio,
T = loop time, total_phase = gamma*B*T, beta = angle between m and n.
The moment obeys dm/dt = -gamma m x B; time is integrated in units 1/(gamma*B).
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn

PI = math.pi


def loop_azimuth(s, turns, skew):
    """Field azimuth at time fraction s; the motion starts and ends at rest."""
    return turns * 2 * PI * (s - np.sin(2 * PI * s) / (2 * PI)
                             + 2 * skew * np.sin(PI * s)**3 / (3 * PI))


def frame(cone, phi):
    """Co-moving right-handed frame e1, e2, n."""
    c, s = np.cos(phi), np.sin(phi)
    one = np.ones_like(c)
    e1 = np.array([math.cos(cone) * c, math.cos(cone) * s,
                   -math.sin(cone) * one])
    e2 = np.array([-s, c, 0 * one])
    n = np.array([math.sin(cone) * c, math.sin(cone) * s,
                  math.cos(cone) * one])
    return e1, e2, n


def cross(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


def carry(total_phase, cone, beta, start, turns=1, skew=0.0,
          damping=0.0, anisotropy=0.0):
    """Integrate in the laboratory frame; return unwrapped angle, m.n, m(T)."""
    e1, e2, n = frame(cone, np.array(0.0))
    initial = (np.outer(n, np.cos(beta))
               + np.outer(e1, np.sin(beta) * np.cos(start))
               + np.outer(e2, np.sin(beta) * np.sin(start)))
    sin_cone, cos_cone = math.sin(cone), math.cos(cone)

    def rate(tau, y):
        m = y.reshape(3, -1)
        phi = float(loop_azimuth(tau / total_phase, turns, skew))
        b = (sin_cone * math.cos(phi), sin_cone * math.sin(phi), cos_cone)
        if anisotropy:
            sq = m * m
            total = sq[0] + sq[1] + sq[2]
            b = [b[i] - anisotropy * m[i] * (total - sq[i]) for i in range(3)]
        torque = cross(m, b)
        if damping:
            torque = (torque + damping * cross(m, torque)) / (1 + damping**2)
        return -torque.ravel()

    times = np.linspace(0, total_phase, int(total_phase / 0.3) + 2)
    sol = solve_ivp(rate, (0, total_phase), initial.ravel(), method="DOP853",
                    t_eval=times, rtol=1e-9, atol=1e-10)
    assert sol.success
    m = sol.y.reshape(3, len(beta), len(times))
    e1, e2, n = frame(cone, loop_azimuth(times / total_phase, turns, skew))
    a = np.einsum("ijt,it->jt", m, e1)
    b = np.einsum("ijt,it->jt", m, e2)
    u = np.einsum("ijt,it->jt", m, n)
    psi = np.unwrap(np.arctan2(b, a), axis=1)
    return psi[:, -1] - psi[:, 0], u, m[:, :, -1]


# Example: round drive parameters and rough typical YIG material values.
cone = math.radians(60)
field = 0.200                 # T
loop_time = 30e-9             # s
diameter = 100e-9             # m
magnetization = 1.4e5         # A/m
damping = 1e-4
cubic_constant = -600.0       # J/m^3
stiffness = 3.7e-12           # J/m
temperature = 300.0           # K
gamma = const.physical_constants["electron gyromag. ratio"][0]
omega = gamma * field
phase = omega * loop_time

# Solid angle from a fan of spherical triangles.
points = frame(cone, np.linspace(0, 2 * PI, 4001))[2]
apex, p, q = points[:, :1], points[:, :-1], points[:, 1:]
triple = np.sum(apex * cross(p, q), axis=0)
denominator = (1 + np.sum(apex * p, axis=0) + np.sum(p * q, axis=0)
               + np.sum(q * apex, axis=0))
solid_angle = float(np.sum(2 * np.arctan2(triple, denominator)))
assert abs(solid_angle - 2 * PI * (1 - math.cos(cone))) < 1e-4

# Main loop for four different precession cones and starting azimuths.
beta = np.radians([15.0, 30.0, 60.0, 110.0])
start = np.array([0.0, 1.0, 2.0, 3.0])
forward, projection, final = carry(phase, cone, beta, start)
excess = 3 * PI**2 * math.sin(cone)**2 / phase
geometric = -2 * PI * math.cos(cone)
assert np.max(np.abs(forward - phase - geometric - excess)) < 5e-4
end_drift = np.max(np.abs(projection[:, -1] - projection[:, 0]))
assert end_drift < 2e-5
peak_change = np.max(np.abs(projection - projection[:, :1]))

# Reversal changes the sign of the geometric part only.
backward, _, _ = carry(phase, cone, beta, start, turns=-1)
half_difference = (forward - backward) / 2
assert np.max(np.abs(half_difference - geometric)) < 5e-4

# Another field cone distinguishes the cosine law and its sign.
other_cone = math.radians(35)
other, _, _ = carry(phase, other_cone, beta, start)
other_excess = 3 * PI**2 * math.sin(other_cone)**2 / phase
other_law = -2 * PI * math.cos(other_cone)
assert np.max(np.abs(other - phase - other_law - other_excess)) < 5e-4

# An uneven schedule leaves the geometric part unchanged.
skew = 0.6
uneven, _, _ = carry(phase, cone, beta, start, skew=skew)
rate_squared = quad(lambda s: (4 * PI * math.sin(PI * s)**2
                              * (1 + skew * math.cos(PI * s)))**2, 0, 1)[0]
uneven_excess = math.sin(cone)**2 * rate_squared / (2 * phase)
assert np.max(np.abs(uneven - phase - geometric - uneven_excess)) < 5e-4

# Doubling the loop time halves the finite-speed excess.
slow, _, _ = carry(2 * phase, cone, beta, start)
measured_excess = np.mean(forward - phase - geometric)
slow_excess = np.mean(slow - 2 * phase - geometric)
assert abs(measured_excess / slow_excess - 2) < 0.03

# Twin in a fixed field: compare the final transverse moments.
still, _, still_final = carry(phase, cone, beta, start, turns=0)
assert np.max(np.abs(still - phase)) < 1e-4
n0 = frame(cone, np.array(0.0))[2]
across = final - np.outer(n0, n0 @ final)
still_across = still_final - np.outer(n0, n0 @ still_final)
overlap = (np.sum(across * still_across, axis=0)
           / np.linalg.norm(across, axis=0)
           / np.linalg.norm(still_across, axis=0))
assert np.max(overlap) < -0.999
twin_angle = math.degrees(math.acos(max(-1.0, float(np.mean(overlap)))))

# Damping: closing of the precession cone and change in phase.
beta_one = np.radians([30.0])
damped, damped_u, _ = carry(phase, cone, beta_one, np.array([1.0]),
                            damping=damping)
damped_beta = math.acos(float(damped_u[0, -1]))
closing_law = 2 * math.atan(math.tan(beta_one[0] / 2)
                            * math.exp(-damping * phase / (1 + damping**2)))
assert abs(damped_beta - closing_law) < 1e-3
damping_shift = float(damped[0] - forward[1])

# Cubic anisotropy: average over the initial precession azimuth.
anisotropy_field = 2 * cubic_constant / magnetization
azimuths = np.arange(8) * 2 * PI / 8
beta_eight = np.full(8, beta_one[0])
cubic_forward, _, _ = carry(phase, cone, beta_eight, azimuths,
                            anisotropy=anisotropy_field / field)
cubic_backward, _, _ = carry(phase, cone, beta_eight, azimuths, turns=-1,
                             anisotropy=anisotropy_field / field)
cubic_geometric = (cubic_forward - cubic_backward) / 2
cubic_dynamic = (cubic_forward + cubic_backward) / 2 - phase

# Demagnetizing factors of a spheroid with axes in the ratio 1.01.
ratio = 1.01
n_long = ratio / 2 * quad(lambda s: 1 / ((s + ratio**2)**1.5 * (s + 1)),
                          0, np.inf)[0]
shape_field = const.mu_0 * magnetization * ((1 - n_long) / 2 - n_long)
shape_phase = gamma * shape_field * loop_time

# Thermal diffusion of an isotropic sphere from an exactly known start; cubic
# anisotropy and a thermal spread of the start make the azimuth spread more than ten
# times larger. Then the first nonuniform exchange mode of a free sphere.
volume = PI * diameter**3 / 6
diffusion = (damping * gamma * const.k * temperature
             / (magnetization * volume * (1 + damping**2)))
thermal_phase = math.sqrt(2 * diffusion * loop_time) / math.sin(beta_one[0])
root = brentq(lambda x: spherical_jn(1, x, derivative=True), 1.5, 2.5)
exchange_field = 2 * stiffness * (2 * root / diameter)**2 / magnetization
peak_slew = field * math.sin(cone) * 4 * PI / loop_time

print(f"field cone half-angle: {math.degrees(cone):.1f} deg")
print(f"field magnitude: {field*1e3:.1f} mT")
print(f"loop time: {loop_time*1e9:.1f} ns")
print(f"gyromagnetic ratio: {gamma:.5e} rad/(s T)")
print(f"precession frequency: {omega/(2*PI)/1e9:.4f} GHz")
print(f"dynamical phase: {phase:.3f} rad")
print(f"precession turns in loop: {phase/(2*PI):.2f}")
print(f"solid angle from triangles: {solid_angle:.5f} rad")
print(f"ideal co-moving geometric angle: {geometric:.5f} rad")
print(f"magnitude of geometric angle: {math.degrees(abs(geometric)):.1f} deg")
print("precession cones tested:", np.round(np.degrees(beta), 1), "deg")
print("simulated angle minus dynamical:", np.round(forward-phase, 5), "rad")
print(f"finite-speed excess, formula: {excess:.5f} rad")
print(f"finite-speed excess, simulated: {measured_excess:.5f} rad")
print(f"excess for doubled loop time: {slow_excess:.5f} rad")
print(f"forward-reverse half difference: {np.mean(half_difference):.5f} rad")
print(f"angle to fixed-field twin: {twin_angle:.2f} deg")
print(f"largest change of m.n during loop: {peak_change:.4f}")
print(f"largest change of m.n after loop: {end_drift:.1e}")
print(f"35 deg cone, geometric formula: {other_law:.5f} rad")
print(f"35 deg cone, simulated less excess: "
      f"{np.mean(other-phase)-other_excess:.5f} rad")
print(f"uneven schedule, simulated less excess: "
      f"{np.mean(uneven-phase)-uneven_excess:.5f} rad")
print(f"sphere diameter: {diameter*1e9:.1f} nm")
print(f"rough magnetization: {magnetization/1e3:.1f} kA/m")
print(f"rough damping constant: {damping:.1e}")
print(f"rough cubic anisotropy constant: {cubic_constant:.1f} J/m^3")
print(f"rough exchange stiffness: {stiffness*1e12:.1f} pJ/m")
print(f"temperature: {temperature:.1f} K")
print(f"initial precession cone in estimates: {math.degrees(beta_one[0]):.1f} deg")
print(f"precession cone after damping: {math.degrees(damped_beta):.2f} deg")
print(f"phase change from damping, isotropic: {damping_shift:.1e} rad")
print(f"cubic anisotropy field 2K/M: {anisotropy_field*1e3:.2f} mT")
print(f"mean half sum less gamma*B*T, with anisotropy: {np.mean(cubic_dynamic):.2f} rad")
print(f"mean geometric angle with anisotropy: {np.mean(cubic_geometric):.3f} rad")
print(f"its spread over initial azimuth: {np.std(cubic_geometric):.3f} rad")
print(f"shape field for 1 percent elongation: {shape_field*1e3:.3f} mT")
print(f"shape field times gamma*T (actual shift is smaller): {shape_phase:.2f} rad")
print(f"thermal rms azimuth, isotropic, exact start: {thermal_phase:.4f} rad")
print(f"first exchange-mode field gap: {exchange_field*1e3:.1f} mT")
print(f"sphere demagnetizing field: {const.mu_0*magnetization/3*1e3:.1f} mT")
print(f"relative field error giving 0.1 rad: {0.1/phase:.2e}")
print(f"peak field slew rate: {peak_slew*1e-6:.1f} mT/ns")
print("verified")
```

It prints:

```
field cone half-angle: 60.0 deg
field magnitude: 200.0 mT
loop time: 30.0 ns
gyromagnetic ratio: 1.76086e+11 rad/(s T)
precession frequency: 5.6050 GHz
dynamical phase: 1056.516 rad
precession turns in loop: 168.15
solid angle from triangles: 3.14159 rad
ideal co-moving geometric angle: -3.14159 rad
magnitude of geometric angle: 180.0 deg
precession cones tested: [ 15.  30.  60. 110.] deg
simulated angle minus dynamical: [-3.12047 -3.12047 -3.12047 -3.12047] rad
finite-speed excess, formula: 0.02102 rad
finite-speed excess, simulated: 0.02112 rad
excess for doubled loop time: 0.01054 rad
forward-reverse half difference: -3.14149 rad
angle to fixed-field twin: 178.79 deg
largest change of m.n during loop: 0.0098
largest change of m.n after loop: 2.9e-07
35 deg cone, geometric formula: -5.14688 rad
35 deg cone, simulated less excess: -5.14681 rad
uneven schedule, simulated less excess: -3.14147 rad
sphere diameter: 100.0 nm
rough magnetization: 140.0 kA/m
rough damping constant: 1.0e-04
rough cubic anisotropy constant: -600.0 J/m^3
rough exchange stiffness: 3.7 pJ/m
temperature: 300.0 K
initial precession cone in estimates: 30.0 deg
precession cone after damping: 27.11 deg
phase change from damping, isotropic: -1.1e-05 rad
cubic anisotropy field 2K/M: -8.57 mT
mean half sum less gamma*B*T, with anisotropy: 4.31 rad
mean geometric angle with anisotropy: -3.294 rad
its spread over initial azimuth: 0.002 rad
shape field for 1 percent elongation: 0.699 mT
shape field times gamma*T (actual shift is smaller): 3.69 rad
thermal rms azimuth, isotropic, exact start: 0.0155 rad
first exchange-mode field gap: 91.6 mT
sphere demagnetizing field: 58.6 mT
relative field error giving 0.1 rad: 9.47e-05
peak field slew rate: 72.6 mT/ns
verified
```
